# Energy Above the Hull and Chemical Potentials: Target Listed or Left Out: verification in Python

```python
"""Energy above the hull of a ternary compound by linear programming.

Result under test: the lowest energy of a mixture of fixed-composition phases,
    V(b) = min sum_j f_j e_j,  sum_j x_ij f_j = b_i,  f_j >= 0,
equals max sum_i b_i mu_i with sum_i x_ij mu_i <= e_j. The energy above the
hull is max(0, e_target - V without target). The mu_i are elemental chemical
potentials, unique only if three independent phases have positive amounts.
Symbols: x_ij atom fraction of element i in phase j; e_j formation energy
(eV/atom); f_j fraction of all atoms held by phase j; b target composition.
M is a model metal; all material parameters are round model values.
"""
from itertools import combinations
from math import lgamma, log, sinh
import numpy as np
from scipy import constants as const
from scipy.optimize import linprog
from scipy.spatial import ConvexHull

solve = np.linalg.solve
PHASES = {  # atoms of (M, Si, C) per formula unit, energy in eV/atom
    "M": ((1, 0, 0), 0.0), "Si": ((0, 1, 0), 0.0), "C": ((0, 0, 1), 0.0),
    "MC": ((1, 0, 1), -0.90), "M5Si3": ((5, 3, 0), -0.76),
    "MSi": ((1, 1, 0), -0.75), "MSi2": ((1, 2, 0), -0.58),
    "SiC": ((0, 1, 1), -0.35), "M3SiC2": ((3, 1, 2), -0.88),
    "M5Si3C": ((5, 3, 1), -0.76)}
names = list(PHASES)
counts = np.array([PHASES[n][0] for n in names], float).T
atoms = counts.sum(axis=0)
X_all = counts / atoms
e_all = np.array([PHASES[n][1] for n in names])


def swap_search(b, X, e, nudge=0.0):
    """Start from the elements (first three columns); admit phases by price."""
    basis, steps = [0, 1, 2], []
    start = b + nudge
    for _ in range(200):
        B = X[:, basis]
        amount = solve(B, start)
        mu = solve(B.T, e[basis])
        excess = e - mu @ X
        energy = e[basis] @ amount
        j = int(np.argmin(excess))
        if excess[j] > -1e-10:
            return basis, solve(B, b), mu, energy, steps
        need = solve(B, X[:, j])
        ratio = [a / n if n > 1e-12 else np.inf for a, n in zip(amount, need)]
        k = int(np.argmin(ratio))
        steps.append((energy, mu, j, excess[j], basis[k], ratio[k]))
        basis[k] = j
    raise RuntimeError("search did not end")


def library_lp(b, X, e):
    res = linprog(e, A_eq=X, b_eq=b, bounds=(0, None), method="highs")
    assert res.status == 0
    return res.fun, res.eqlin.marginals


# ---- unstable target: three decomposition products, unique potentials ----
t = names.index("M5Si3C")
b, e_t = X_all[:, t], e_all[t]
X, e = np.delete(X_all, t, axis=1), np.delete(e_all, t)
others = [n for n in names if n != "M5Si3C"]
basis, f, mu, V, steps = swap_search(b, X, e)
E_hull = e_t - V
assert min(f) > 1e-3 and E_hull > 0
energies = [s[0] for s in steps] + [V]
for i, s in enumerate(steps):
    assert abs(energies[i + 1] - energies[i] - s[5] * s[3]) < 1e-12
    assert energies[i + 1] < energies[i]

V_lp, mu_lp = library_lp(b, X, e)
assert abs(V - V_lp) < 1e-8 and np.allclose(mu, mu_lp, atol=1e-7)
dual = linprog(-b, A_ub=X.T, b_ub=e, bounds=(None, None), method="highs")
assert dual.status == 0 and abs(-dual.fun - V) < 1e-8
assert np.allclose(dual.x, mu, atol=1e-7)

triples = []
for trio in combinations(range(len(e)), 3):
    B = X[:, trio]
    if abs(np.linalg.det(B)) > 1e-10:
        share = solve(B, b)
        if min(share) > -1e-12:
            triples.append(e[list(trio)] @ share)
assert abs(min(triples) - V) < 1e-12

planes = ConvexHull(np.column_stack([X[1], X[2], e])).equations
planes = planes[planes[:, 2] < -1e-9]
corner_mu = np.column_stack([-planes[:, 3] / planes[:, 2],
                             -(planes[:, 3] + planes[:, 0]) / planes[:, 2],
                             -(planes[:, 3] + planes[:, 1]) / planes[:, 2]])
top = np.argmax(corner_mu @ b)
assert np.allclose(corner_mu[top], mu, atol=1e-9)

h = 1e-3
for i in range(3):
    d = h * np.eye(3)[i]
    slope = (library_lp(b + d, X, e)[0] - library_lp(b - d, X, e)[0]) / (2 * h)
    assert abs(slope - mu[i]) < 1e-6
for j in range(len(e)):
    de = 1e-4 * np.eye(len(e))[j]
    slope = (library_lp(b, X, e + de)[0] - library_lp(b, X, e - de)[0]) / 2e-4
    expected = f[basis.index(j)] if j in basis else 0.0
    assert abs(slope - expected) < 1e-6

reference = np.array([-7.3, -5.1, -9.2])  # arbitrary absolute element energies
V_abs, mu_abs = library_lp(b, X, e + reference @ X)
assert abs(e_t + reference @ b - V_abs - E_hull) < 1e-7
assert np.allclose(mu_abs - reference, mu, atol=1e-6)
assert abs(e_t - library_lp(b, X_all, e_all)[0] - E_hull) < 1e-8

rng = np.random.default_rng(7)
for _ in range(150):
    Xr = np.column_stack([np.eye(3), rng.dirichlet([1, 1, 1], 12).T])
    er = np.concatenate([np.zeros(3), -rng.uniform(0, 1, 12)])
    br = rng.dirichlet([2, 2, 2])
    _, _, mu_r, V_r, _ = swap_search(br, Xr, er)
    V_s, mu_s = library_lp(br, Xr, er)
    assert abs(V_r - V_s) < 1e-6 and np.allclose(mu_r, mu_s, atol=1e-5)

# Errors up to delta in each compound energy move the result by at most 2 delta
delta = E_hull / 2
compound = np.arange(len(e)) >= 3
for _ in range(100):
    noise = rng.uniform(-delta, delta, len(e)) * compound
    shift_t = rng.uniform(-delta, delta)
    changed = e_t + shift_t - library_lp(b, X, e + noise)[0]
    assert abs(changed - E_hull) <= 2 * delta + 1e-8
assert abs(e_t - delta - library_lp(b, X, e + delta * compound)[0]) < 1e-8

# ---- stable target: duals are not unique ----
s = names.index("M3SiC2")
bs, e_s = X_all[:, s], e_all[s]
Xs, es = np.delete(X_all, s, axis=1), np.delete(e_all, s)
names_s = [n for n in names if n != "M3SiC2"]
side = 1e-5 * np.array([1.0, -0.4, -0.6])
sides = [swap_search(bs, Xs, es, sign * side) for sign in (1, -1)]
V_s = es[sides[0][0]] @ sides[0][1]
E_dec = e_s - V_s
assert E_dec < 0 and abs(V_s - library_lp(bs, Xs, es)[0]) < 1e-8
assert abs(library_lp(bs, X_all, e_all)[0] - e_s) < 1e-8
assert np.max(np.abs(sides[0][2] - sides[1][2])) > 0.01
for run in sides:
    assert sum(run[1] > 1e-9) == 2 and min(run[1]) > -1e-12
    assert run[2] @ bs - e_s > 0.001  # these potentials would form the target

corners = []
for j, k in combinations([n for n in range(len(names)) if n != s], 2):
    A = X_all[:, [s, j, k]].T
    if abs(np.linalg.det(A)) > 1e-10:
        m = solve(A, e_all[[s, j, k]])
        if np.all(m @ X_all <= e_all + 1e-10):
            corners.append((names[j], names[k], m))
corner_array = np.array([c[2] for c in corners])
reached = set()
u, v = np.array([1, -1, 0]) / 2**0.5, np.array([1, 1, -2]) / 6**0.5
for angle in np.linspace(0, 2 * np.pi, 180, endpoint=False) + 0.003:
    kick = 1e-4 * (np.cos(angle) * u + np.sin(angle) * v)
    m = swap_search(bs, X_all, e_all, kick)[2]
    distance = np.max(np.abs(corner_array - m), axis=1)
    assert min(distance) < 1e-8
    reached.add(int(np.argmin(distance)))
assert len(reached) == len(corners)
low, high = corner_array.min(axis=0), corner_array.max(axis=0)
for i in range(3):
    d = h * np.eye(3)[i]
    right = (library_lp(bs + d, X_all, e_all)[0] - e_s) / h
    left = (e_s - library_lp(bs - d, X_all, e_all)[0]) / h
    assert abs(right - high[i]) < 1e-5 and abs(left - low[i]) < 1e-5

# ---- sizes of neglected effects, rough model inputs ----
kB = const.k / const.e
T_use, T_anneal, theta, mismatch = 450.0, 1250.0, 500.0, 0.03


def vibration(T, temp_scale):
    """Free energy of three equal harmonic oscillators, eV per atom."""
    return 3 * kB * T * log(2 * sinh(temp_scale / (2 * T)))


vib = [vibration(T, theta * (1 + mismatch)) - vibration(T, theta)
       for T in (T_use, T_anneal)]
assert abs(vib[1] / (3 * kB * T_anneal * log(1 + mismatch)) - 1) < 0.03
sites = 10**6
ways = (lgamma(sites + 1) - 2 * lgamma(sites / 2 + 1)) / sites
assert abs(ways - log(2)) < 1e-5
disorder = kB * T_anneal * log(2) / 8.5  # one half-filled site per 8.5 atoms
stress, young, poisson = 1e9, 400e9, 0.2
volume, swelling = 0.012e-27, 0.02
elastic = stress**2 * (1 - poisson) / young
lame = young * poisson / ((1 + poisson) * (1 - 2 * poisson))
shear = young / (2 * (1 + poisson))
load = np.array([stress, stress, 0.0])
strain = solve(lame * np.ones((3, 3)) + 2 * shear * np.eye(3), load)
assert abs(0.5 * load @ strain / elastic - 1) < 1e-10
elastic *= volume / const.e
work = 2 / 3 * stress * swelling * volume / const.e
direct = 2 * stress * ((1 + swelling)**(1 / 3) - 1) * volume / const.e
assert abs(work / direct - 1) < 0.02
neglected = vib[1] + disorder + elastic + work
assert neglected < E_hull


def triple(m):
    return "(" + ", ".join(f"{q + 0.0:.4f}" for q in m) + ")"


print("Model formation energies, eV/atom:")
for n, value in zip(names, e_all):
    print(f"  {n:7s} {value:.2f}")
print("Target M5Si3C, atom fractions (M,Si,C):", triple(b))
print("Swaps: V eV/atom; mu(M,Si,C) eV; in, excess eV/atom; out; t")
for i, (E0, m, j, r, out, amount) in enumerate(steps):
    print(f" {i}: {E0:.4f}; {triple(m)}; {others[j]}, {r:.4f};"
          f" {others[out]}; {amount:.4f}")
print(f"Final V = {V:.4f} eV/atom; mu(M,Si,C) = {triple(mu)} eV")
for j, share in zip(basis, f):
    units = share * atoms[t] / atoms[names.index(others[j])]
    print(f"  {others[j]:7s} atom share {share:.4f}; {units:.3f} f.u. per M5Si3C")
print(f"M5Si3C above hull: {1e3 * E_hull:.2f} meV/atom"
      f" = {E_hull * const.e * const.N_A / 1e3:.3f} kJ/mol of atoms")
print(f"Compound-energy error that can reach zero: {1e3 * delta:.2f} meV/atom")
print(f"M3SiC2 left out: V = {V_s:.4f} eV/atom, E_d = {1e3 * E_dec:.2f} meV/atom")
for label, run in zip(("M-rich", "M-poor"), sides):
    parts = ", ".join(f"{names_s[j]} {abs(a):.4f}" for j, a in zip(run[0], run[1]))
    print(f"  {label} nudge: mu = {triple(run[2])} eV; shares {parts}")
print("M3SiC2 restored, corners mu(M,Si,C) in eV:")
for first, second, m in corners:
    print(f"  with {first} + {second}: {triple(m)}")
print(f"Lowest mu: {triple(low)} eV; highest mu: {triple(high)} eV")
print(f"Rough inputs: use {T_use:.0f} K, anneal {T_anneal:.0f} K,"
      f" vibration scale {theta:.0f} K")
print(f"  frequency mismatch {100 * mismatch:.0f} %, stress {stress / 1e9:.1f} GPa,"
      f" Young {young / 1e9:.0f} GPa")
print(f"  Poisson ratio {poisson:.1f}, volume {volume * 1e27:.3f} nm^3/atom,"
      f" volume change {100 * swelling:.0f} %")
print(f"Vibrations at use temperature: {1e3 * vib[0]:.2f} meV/atom")
print(f"Vibrations at anneal temperature: {1e3 * vib[1]:.2f} meV/atom")
print(f"Half-filled carbon-site disorder, anneal: {1e3 * disorder:.2f} meV/atom")
print(f"Film-stress work: {1e3 * work:.2f} meV/atom")
print(f"Film elastic energy: {1e3 * elastic:.3f} meV/atom")
print(f"Sum of neglected sizes at anneal: {1e3 * neglected:.2f} meV/atom")
print(f"Half the hull distance left after that sum: {500 * (E_hull - neglected):.2f} meV/atom")
print("success")
```

Running it gives:

```
Model formation energies, eV/atom:
  M       0.00
  Si      0.00
  C       0.00
  MC      -0.90
  M5Si3   -0.76
  MSi     -0.75
  MSi2    -0.58
  SiC     -0.35
  M3SiC2  -0.88
  M5Si3C  -0.76
Target M5Si3C, atom fractions (M,Si,C): (0.5556, 0.3333, 0.1111)
Swaps: V eV/atom; mu(M,Si,C) eV; in, excess eV/atom; out; t
 0: 0.0000; (0.0000, 0.0000, 0.0000); MC, -0.9000; C; 0.2222
 1: -0.2000; (0.0000, 0.0000, -1.8000); M5Si3, -0.7600; M; 0.7111
 2: -0.7404; (-1.2160, 0.0000, -0.5840); MSi2, -0.1747; Si; 0.1429
 3: -0.7654; (-0.9914, -0.3743, -0.8086); MSi, -0.0671; MSi2; 0.3333
 4: -0.7878; (-0.7900, -0.7100, -1.0100); M3SiC2, -0.0300; MC; 0.3333
Final V = -0.7978 eV/atom; mu(M,Si,C) = (-0.7900, -0.7100, -1.1000) eV
  M5Si3   atom share 0.4444; 0.500 f.u. per M5Si3C
  MSi     atom share 0.2222; 1.000 f.u. per M5Si3C
  M3SiC2  atom share 0.3333; 0.500 f.u. per M5Si3C
M5Si3C above hull: 37.78 meV/atom = 3.645 kJ/mol of atoms
Compound-energy error that can reach zero: 18.89 meV/atom
M3SiC2 left out: V = -0.8500 eV/atom, E_d = -30.00 meV/atom
  M-rich nudge: mu = (-0.7900, -0.7100, -1.0100) eV; shares M5Si3 0.0000, MSi 0.3333, MC 0.6667
  M-poor nudge: mu = (-1.2600, -0.2400, -0.5400) eV; shares MSi 0.3333, MSi2 0.0000, MC 0.6667
M3SiC2 restored, corners mu(M,Si,C) in eV:
  with MC + M5Si3: (-0.5200, -1.1600, -1.2800)
  with MC + SiC: (-1.3900, -0.2900, -0.4100)
  with M5Si3 + MSi: (-0.7900, -0.7100, -1.1000)
  with MSi + MSi2: (-1.2600, -0.2400, -0.6300)
  with MSi2 + SiC: (-1.3571, -0.1914, -0.5086)
Lowest mu: (-1.3900, -1.1600, -1.2800) eV; highest mu: (-0.5200, -0.1914, -0.4100) eV
Rough inputs: use 450 K, anneal 1250 K, vibration scale 500 K
  frequency mismatch 3 %, stress 1.0 GPa, Young 400 GPa
  Poisson ratio 0.2, volume 0.012 nm^3/atom, volume change 2 %
Vibrations at use temperature: 3.80 meV/atom
Vibrations at anneal temperature: 9.68 meV/atom
Half-filled carbon-site disorder, anneal: 8.78 meV/atom
Film-stress work: 1.00 meV/atom
Film elastic energy: 0.150 meV/atom
Sum of neglected sizes at anneal: 19.62 meV/atom
Half the hull distance left after that sum: 9.08 meV/atom
success
```
